# Does the intercept of an EOT thickness series measure the interfacial oxide?

**Question**

For dielectric layers in series the equivalent oxide thickness is $\mathrm{EOT}=k_{\rm ox}\sum_i t_i/k_i$, where $k_{\rm ox}$ = 3.9 is the reference permittivity assigned to SiO₂. Take HfO₂ of thickness $t$ on silicon, with 0.5 nm of SiO₂ in between and a metal electrode on top. A plot of EOT against $t$ should then be a straight line whose intercept is the SiO₂ thickness.

Nothing in the formula refers to the metal or to the silicon. What does the derivation assume about them? What is the first correction if that assumption is dropped, and how large is it for this stack?

**Answer**

The derivation assumes that each electrode holds its charge in a sheet of zero thickness, so that no voltage drops inside it. If the charge is spread over a screening length $\lambda$ in an electrode of background permittivity $\kappa$, that electrode adds $k_{\rm ox}\lambda/\kappa$ to the EOT. At zero charge this raises the intercept and leaves the slope unchanged. For the model stack below, whose material parameters are mostly assumed, the intercept goes from 0.500 nm to 0.932 nm.

## The ideal formula

Take planar, laterally uniform layers of thickness $t_i$ and relative permittivity $k_i$. Each layer is a linear dielectric whose permittivity does not depend on its thickness, and it neither conducts nor traps charge. Let $Q$ be the charge per area on the metal, so that the silicon carries $-Q$. Let $V$ be the voltage of the metal relative to the silicon, counted from its value at $Q=0$. The EOT is defined through the static differential capacitance per area, $C=dQ/dV$:

$$\mathrm{EOT}=\frac{k_{\rm ox}\varepsilon_0}{C}=k_{\rm ox}\varepsilon_0\frac{dV}{dQ}.\tag{1}$$

By Gauss's law the displacement field equals $Q$ in every layer. The field in layer $i$ is then $Q/(k_i\varepsilon_0)$, and the voltage across the dielectrics is

$$V_d=\frac{Q}{\varepsilon_0}\sum_i\frac{t_i}{k_i}.$$

Now set $V=V_d$. **This is the step at which the assumption enters.** For a high-$k$ layer $(t,k)$ on a fixed interfacial layer $(t_{\rm int},k_{\rm int})$, equation (1) gives

$$\mathrm{EOT}_0=\frac{k_{\rm ox}}{k}\,t+b_0,\qquad b_0=k_{\rm ox}\frac{t_{\rm int}}{k_{\rm int}}.\tag{2}$$

Define the apparent permittivity as $k_{\rm app}=k_{\rm ox}t/\mathrm{EOT}$, with $t$ the thickness of the high-$k$ layer alone. For a line of slope $k_{\rm ox}/k$ and intercept $b$,

$$k_{\rm app}=\frac{k}{1+kb/(k_{\rm ox}t)},\tag{3}$$

which lies below $k$ whenever $b>0$. With $b=b_0$ it equals $t/(t/k+t_{\rm int}/k_{\rm int})$.

## What the step leaves out

Let each electrode be in equilibrium and thick enough to have a neutral interior. The electron density there does not depend on $Q$, so neither does the chemical potential measured from the band edge. A change of terminal voltage therefore equals the change of the electrostatic potential difference between the two *interiors*. The voltage $V_d$ is the difference between the two *surfaces*.

In either electrode, let $z\ge0$ be the depth below the surface. Let $\rho(z)$ be the induced free charge density and $\psi(z)$ the induced potential relative to the interior. The bound charges give a uniform relative permittivity $\kappa$, so Poisson's equation reads

$$\kappa\varepsilon_0\,\psi''=-\rho.$$

Multiply by $z$ and integrate over the electrode. If $\psi$ and $z\psi'$ vanish at large depth, integration by parts gives $\int_0^\infty z\psi''\,dz=\psi(0)$. Hence

$$\psi(0)=-\frac{\sigma\bar z}{\kappa\varepsilon_0},\qquad \sigma=\int_0^\infty\rho\,dz,\qquad \bar z=\frac1\sigma\int_0^\infty z\rho\,dz .$$

The metal (subscript $m$) has $\sigma=Q$ and the silicon (subscript $s$) has $\sigma=-Q$. Adding the three drops, $V=-\psi_m(0)+V_d+\psi_s(0)$, gives

$$V=\frac{Q}{\varepsilon_0}\left(\sum_i\frac{t_i}{k_i}+\frac{\bar z_m}{\kappa_m}+\frac{\bar z_s}{\kappa_s}\right).\tag{4}$$

Each electrode enters like one more dielectric layer, whose thickness is the depth $\bar z$ of its charge centroid. The ideal formula is the case $\bar z_m=\bar z_s=0$.

## The first correction

Finding $\bar z$ requires a model of the electrode. Take mobile electrons on a fixed, uniform positive background of number density $N$. Let their density at each depth be that of a uniform electron gas at the local chemical potential, which is the Thomas–Fermi premise. With $e>0$ the elementary charge and $\mu$ the chemical potential in the interior, the local value is $\mu+e\psi$, and $n(\mu)=N$. Poisson's equation becomes

$$\kappa\varepsilon_0\,\psi''=e\,[\,n(\mu+e\psi)-N\,].\tag{5}$$

Write $n_1=dn/d\mu$ and $n_2=d^2n/d\mu^2$, taken in the interior unless an argument is shown. To first order in $\psi$ the right side is $e^2n_1\psi$, and the decaying solution is

$$\psi=\psi(0)\,e^{-z/\lambda},\qquad \lambda=\sqrt{\frac{\kappa\varepsilon_0}{e^2n_1}}.\tag{6}$$

The charge density is proportional to the same exponential, so $\bar z=\lambda$. Inserting this in (4) and using (1) gives the EOT at $Q=0$:

$$\boxed{\mathrm{EOT}=\frac{k_{\rm ox}}{k}\,t+b_0+\delta_m+\delta_s,\qquad \delta=k_{\rm ox}\frac{\lambda}{\kappa}=\frac{k_{\rm ox}}{e}\sqrt{\frac{\varepsilon_0}{\kappa n_1}}}\tag{7}$$

Here $\delta_m$ and $\delta_s$ are $\delta$ evaluated for the two electrodes. Both are positive, and both vanish in the limit $n_1\to\infty$, in which an electrode takes up charge with no shift of its chemical potential.

Neither term depends on $t$, which has three consequences:

- The slope of the zero-charge thickness series is still $k_{\rm ox}/k$, so it still yields $k$.
- The intercept is $b=b_0+\delta_m+\delta_s$. A stack with ideal electrodes and an interfacial layer thicker by $k_{\rm int}(\delta_m+\delta_s)/k_{\rm ox}$ gives the same line, so this series cannot tell the two apart.
- By (3), $k_{\rm app}$ is lower than with ideal electrodes, and it stays below $k$ even for $t_{\rm int}=0$.

## Size for HfO₂ on silicon with 0.5 nm of SiO₂

**Dielectrics.** Represent HfO₂ by a layer with an assumed $k$ = 20, and the SiO₂ by one with an assumed $k_{\rm int}$ = 3.9. For $t$ = 4 nm, equation (2) gives $b_0$ = 0.500 nm and $\mathrm{EOT}_0$ = 1.28 nm.

**Metal.** Take a free-electron gas in its zero-temperature limit, with the free-electron mass $m_e$, an assumed density $n_m$ = 5 × 10²² cm⁻³ and an assumed $\kappa_m$ = 1. Its density varies as $\mu^{3/2}$, so

$$\mu=E_F=\frac{\hbar^2(3\pi^2n_m)^{2/3}}{2m_e},\qquad n_1=\frac{3n_m}{2E_F}.$$

This gives $E_F$ = 4.95 eV, $\lambda_m$ = 0.0604 nm and $\delta_m$ = 0.236 nm. By (7), $\delta_m$ scales as $\kappa_m^{-1/2}n_m^{-1/6}$, so a background permittivity four times as large would halve it.

**Silicon.** Use $\kappa_s$ = 11.7, the compiled static dielectric constant (Ioffe Institute), at $T$ = 300 K. Model the electrode as n-type, with fully ionised donors, no holes, and a parabolic conduction band with an assumed effective density of states $N_c$ = 3 × 10¹⁹ cm⁻³. With $\eta=\mu/k_BT$,

$$n=N_c\,\mathcal F_{1/2}(\eta),\qquad \mathcal F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{y^j\,dy}{1+e^{y-\eta}}\quad(j>-1).$$

The rule $d\mathcal F_j/d\eta=\mathcal F_{j-1}$, which also defines $\mathcal F_{-3/2}$, gives

$$n_1=\frac{N_c\,\mathcal F_{-1/2}(\eta)}{k_BT},\qquad n_2=\frac{N_c\,\mathcal F_{-3/2}(\eta)}{(k_BT)^2}.$$

Solving $n=N$ for $\eta$ at three assumed donor densities and applying (6) and (7) gives the following values.

| $N$ (cm⁻³) | $\eta$ | $\lambda_s$ (nm) | $\delta_s$ (nm) | intercept $b$ (nm) |
|---|---|---|---|---|
| 1 × 10¹⁸ | −3.39 | 4.11 | 1.37 | 2.11 |
| 1 × 10¹⁹ | −0.981 | 1.37 | 0.455 | 1.19 |
| 1 × 10²⁰ | 2.33 | 0.590 | 0.197 | 0.932 |

The silicon term equals the SiO₂ term $b_0$ at $N$ = 8.1 × 10¹⁸ cm⁻³. It exceeds $b_0$ at lower densities, because $\mathcal F_{1/2}$ and $\mathcal F_{-1/2}$ both increase with $\eta$.

From here on take $N$ = 1 × 10²⁰ cm⁻³. The screening length of the silicon is then 9.8 times that of the metal. It is divided by the larger $\kappa$, however, and the metal contributes the larger term. Together the electrodes add 0.432 nm, which is 86 % of the ideal intercept.

| Quantity | Ideal electrodes | Screening electrodes |
|---|---|---|
| slope | 0.195 | 0.195 |
| intercept (nm) | 0.500 | 0.932 |
| EOT at $t$ = 4 nm (nm) | 1.28 | 1.71 |
| $k_{\rm app}$ at $t$ = 4 nm | 12.2 | 9.11 |

The capacitance, and with it the charge that a storage capacitor holds at a small voltage, is 25 % below the ideal value. Reading the intercept as SiO₂ would give 0.932 nm for a layer that is 0.5 nm thick. Subtracting the true $b_0$ from the EOT of this one capacitor and assigning the rest to the high-$k$ layer would give a permittivity of 12.9 in place of 20.

## How far the zero-charge result carries

Equation (7) used the term of (5) that is linear in $\psi$. To go to finite charge in the silicon, multiply (5) by $\psi'$ and integrate over depth. Write $\psi_0$ for the surface potential of the silicon and use Gauss's law, $Q=-\kappa_s\varepsilon_0\psi'(0)$:

$$Q^2=2\kappa_s\varepsilon_0e\int_0^{\psi_0}[\,n(\mu+e\psi)-N\,]\,d\psi.\tag{8}$$

The sign of $Q$ is that of $\psi_0$. Differentiating (8) gives the contribution of the silicon to the EOT at any $Q$:

$$\Delta_s(Q)=k_{\rm ox}\varepsilon_0\frac{d\psi_0}{dQ}=\frac{k_{\rm ox}\,Q}{\kappa_se\,[\,n(\mu+e\psi_0)-N\,]}.\tag{9}$$

Expanding $n$ to second order in (8) gives

$$Q=\frac{\kappa_s\varepsilon_0}{\lambda_s}\,\psi_0\left(1+\frac{n_2\,e\psi_0}{6n_1}+\dots\right),$$

and therefore

$$\Delta_s=\delta_s\left(1-\frac{Q}{Q_*}+\dots\right),\qquad Q_*=\frac{3e\lambda_sn_1^2}{n_2}.$$

Equation (7) thus requires $|Q|\ll Q_*$. Positive $Q$ accumulates electrons and reduces the correction, while negative $Q$ depletes them and increases it. For the model silicon, $Q_*$ = 0.0546 C/m². The same expansion for the metal gives $Q_*=9en_m\lambda_m$, which is 80 times as large. In what follows the metal is taken as linear.

With $u=e\psi_0/k_BT$, equation (8) and the sum of the voltage drops become

$$Q^2=2\kappa_s\varepsilon_0k_BTN_c\left[\mathcal F_{3/2}(\eta+u)-\mathcal F_{3/2}(\eta)-u\,\mathcal F_{1/2}(\eta)\right],$$

$$V=\psi_0+\frac{Q\,(\mathrm{EOT}_0+\delta_m)}{k_{\rm ox}\varepsilon_0}.\tag{10}$$

These fix $u$ and $Q$ at a given $V$, and then $\mathrm{EOT}=\mathrm{EOT}_0+\delta_m+\Delta_s(Q)$.

A thickness series taken at fixed $Q$ keeps the slope $k_{\rm ox}/k$, since $\Delta_s$ depends on the stack through $Q$ alone. At fixed $V$ the charge changes with thickness. Setting $dV=0$ in (10) gives $dQ/dt=-(k_{\rm ox}/k)\,Q/\mathrm{EOT}$, so that

$$\left(\frac{\partial\,\mathrm{EOT}}{\partial t}\right)_V=\frac{k_{\rm ox}}{k}\,S,\qquad S=1-\frac{Q}{\mathrm{EOT}}\frac{d\Delta_s}{dQ}.$$

The derivative follows from (9):

$$Q\frac{d\Delta_s}{dQ}=\Delta_s\left[1-\frac{\Delta_s^2}{\delta_s^2}\,\frac{n_1(\mu+e\psi_0)}{n_1(\mu)}\right].$$

For $t$ = 4 nm the results are:

| $V$ (V) | $Q/Q_*$ | $\Delta_s$ (nm) | EOT (nm) | slope factor $S$ |
|---|---|---|---|---|
| −0.5 | −0.18 | 0.260 | 1.78 | 0.942 |
| 0 | 0 | 0.197 | 1.71 | 1 |
| +0.5 | 0.19 | 0.172 | 1.69 | 1.010 |

At both voltages the EOT differs from its zero-charge value by less than a fifth of the correction $\delta_m+\delta_s$. A permittivity read from the local slope at fixed voltage is $k/S$, which is too high at the negative voltage and too low at the positive one.

## Range of validity

Equation (4) rests on planar, linear, charge-free dielectrics between thick equilibrium electrodes of uniform background permittivity. Equation (7) adds the local relation between electron density and chemical potential, and the limit $Q\to0$. The numbers add the assumed permittivities, densities and band parameters, and so belong to the model stack. In that model the zero-charge intercept of 0.932 nm consists of 0.500 nm from the SiO₂, 0.236 nm from the metal and 0.197 nm from the silicon.